# Why Forward Bias Moves a Gated-Diode Recombination Peak Towards Flatband

Q: I have a p-type silicon body under an oxide and a gate, with an n+ junction on each side of the gate. I forward bias the junctions by a fixed voltage, sweep the gate and record the body current. It has a peak due to recombination at the interface. When I repeat the sweep at a larger forward bias, the peak lies closer to flatband. Why?

A: Recombination at the surface needs both carriers, and the peak marks a balance between them. On the flatband side of the peak the surface has too few electrons; on the inversion side it has too few holes. Forward bias supplies electrons and leaves the holes nearly alone. At the old peak position the surface is then too rich in electrons, and the bands must bend down less to restore the balance. Less bending means closer to flatband.

Q: Can you show that the bias changes the electrons and not the holes?

A: We need the two surface densities. I use atomic units in the algebra, so the elementary charge is 1 and a potential and the matching energy have the same value. Let $\theta=k_BT$, let $N$ be the uniform density of ionized acceptors, and let $n_i$ be the intrinsic density. The surface potential $\psi$ is measured from the neutral body just below the depletion layer and is positive when the bands bend down towards the oxide. The bulk Fermi potential $\phi_F$ is defined by

$$N=n_i e^{\phi_F/\theta}.$$

The forward bias $V>0$ is the voltage across the junction itself. It puts the electron quasi-Fermi level above the hole quasi-Fermi level by $V$. I assume that both levels are flat from the edge of the neutral body to the surface, and along the gate. With Boltzmann statistics the product of the densities is then the same at every depth:

$$np=n_i^2e^{V/\theta}.$$

In low injection the neutral body keeps $p_b=N$, so its electron density is $n_b=(n_i^2/N)e^{V/\theta}$. Downward bending repels holes and attracts electrons:

$$p_s=Ne^{-\psi/\theta}=n_i e^{(\phi_F-\psi)/\theta},$$

$$n_s=n_be^{\psi/\theta}=n_i e^{(\psi-\phi_F+V)/\theta}.$$

The bias appears in $n_s$ and not in $p_s$. At fixed $\psi$, a bias step $\Delta V$ multiplies $n_s$ by $e^{\Delta V/\theta}$.

Q: But I hold the gate voltage fixed, not $\psi$.

A: In depletion that makes little difference, because the gate charge is balanced mostly by acceptors, and the added electrons are few beside them. Take $N=10^{17}$ cm$^{-3}$, $n_i=10^{10}$ cm$^{-3}$, a 5 nm oxide and 300 K, all rough typical values. I solved Poisson's equation numerically with the gate held at the peak position for 0.2 V bias, and then raised the bias to 0.4 V. The surface electron density grew by a factor of 2285, and the hole density by a factor of 1.0022. With $\theta=25.85$ mV, the fixed-$\psi$ estimate for the electrons is $e^{200/25.85}\approx2290$. The small difference arises because the new electrons take over a little of the gate's charge balance, which lowers $\psi$ slightly.

Q: Then how much must the surface potential change to make the densities equal again?

A: Set $n_s=p_s$. Both have the prefactor $n_i$, so their exponents must agree:

$$\psi-\phi_F+V=\phi_F-\psi.$$

Adding $\psi+\phi_F-V$ to both sides gives $2\psi=2\phi_F-V$, and therefore

$$\boxed{\psi^*=\phi_F-\frac V2.}$$

The half has a simple origin. Lowering $\psi$ by an amount $\delta$ reduces the electron exponent by $\delta/\theta$ and raises the hole exponent by the same amount, so the gap between the exponents closes by $2\delta/\theta$. The bias opened a gap of $V/\theta$, and $\delta=V/2$ closes it. At this point both densities equal

$$m=n_ie^{V/2\theta}.$$

For the example, $\phi_F=0.4167$ V. A bias of 0.4 V gives $\psi^*=0.4167-0.2000=0.2167$ V, or 0.007963 hartree per elementary charge. The common density is $2.29\times10^{13}$ cm$^{-3}$, far below the acceptor density.

Q: You have located equal densities. Why should the recombination rate peak there?

A: That needs a property of the traps. Consider $N_t$ traps per unit area at one energy $\varepsilon$ above the intrinsic level. Let $f$ be the filled fraction, and $c_n$ and $c_p$ the capture coefficients for electrons and holes. Detailed balance at equilibrium fixes the emission rates as $c_nn_1$ and $c_pp_1$, where

$$n_1=n_ie^{\varepsilon/\theta},\qquad p_1=n_ie^{-\varepsilon/\theta},\qquad n_1p_1=n_i^2.$$

In a steady state the net capture of electrons equals the net capture of holes:

$$c_n[n_s(1-f)-n_1f]=c_p[p_sf-p_1(1-f)].$$

Collecting the terms in $f$ gives

$$f=\frac{c_nn_s+c_pp_1}{D},\qquad 1-f=\frac{c_nn_1+c_pp_s}{D},$$

$$D=c_n(n_s+n_1)+c_p(p_s+p_1).$$

The recombination rate per area is the left side of the balance times $N_t$. After substitution the terms $c_nn_sn_1$ cancel, which leaves

$$R=N_tc_nc_p\frac{n_sp_s-n_i^2}{D}.$$

During a gate sweep $V$ is fixed, so the numerator is fixed: $n_sp_s=m^2$. The terms with $n_1$ and $p_1$ are constants too. The rate is therefore largest where $S=c_nn_s+c_pp_s$ is smallest. Write

$$n_s=me^y,\qquad p_s=me^{-y},\qquad y=\frac{\psi-\phi_F+V/2}{\theta}.$$

Then

$$\frac{dS}{dy}=m(c_ne^y-c_pe^{-y})=0$$

requires $c_nn_s=c_pp_s$. The second derivative is $S$ itself, which is positive, so this is a minimum of $S$ and a maximum of $R$. If $c_n=c_p$, the peak is at equal densities.

Q: And if the traps capture electrons faster than holes?

A: Then equal densities no longer mark the peak. The condition above gives $e^{2y}=c_p/c_n$, so

$$\psi^*=\phi_F-\frac V2+\frac{\theta}{2}\ln\frac{c_p}{c_n}.$$

Faster electron capture makes the last term negative: fewer electrons suffice, and the peak sits nearer flatband. This offset does not depend on $V$ if the capture coefficients do not, so the change of peak position with bias is still $-\Delta V/2$.

The trap energy is absent from the result, since $n_1$ and $p_1$ merely add a constant to $D$. In a numerical case with $c_n/c_p=100$, a trap 0.15 eV above midgap and 0.4 V bias, a search for the largest rate gave $\psi^*=0.1572$ V. The formula gives $0.2167-0.0595=0.1572$ V.

Many trap energies with one common ratio $c_p/c_n$ share one peak. If the ratio varies with energy, the measured curve is a sum of displaced peaks. Their relative weights depend on $n_1$ and $p_1$ compared with $m$, hence on bias, and the maximum of the sum need not move by $-\Delta V/2$.

Q: What do the height and width of the peak tell me?

A: Take midgap traps with equal capture, $c_n=c_p=c$ and $n_1=p_1=n_i$, and define the surface speed $s=cN_t$. With $n_s+p_s=2m\cosh y$,

$$R=s\,\frac{m^2-n_i^2}{2m\cosh y+2n_i}.$$

At $y=0$ the factor $m+n_i$ cancels:

$$R^*=\frac{s(m-n_i)}2=\frac{sn_i}{2}\left(e^{V/2\theta}-1\right).$$

The height grows as $e^{V/2\theta}$ once $V\gg2\theta$, and it is proportional to the trap density. For $s=10$ cm/s and 0.4 V bias the peak current density is 18.3 µA/cm$^2$.

The rate falls to half its maximum when the denominator doubles, that is, when $\cosh y=2+n_i/m$. For $m\gg n_i$ this is $\cosh y=2$, or $y=\pm1.32$, so the full width in surface potential is about $2.63\,\theta$, or 68 mV. It no longer depends on bias: in this regime the peak slides along the $\psi$ axis without changing its relative shape. On the gate axis the same peak is wider, about 86 mV at 0.2 V bias and 92 mV at 0.5 V in the example.

These statements are for midgap traps. For a trap at another energy the half-maximum condition is $\cosh y=2+(n_1+p_1)/2m$, so the width is $2.63\,\theta$ only once $m$ is large compared with $n_1$ and $p_1$. A trap 0.15 eV above midgap gives 123 mV at 0.2 V bias and 68 mV at 0.5 V. A real interface has traps spread across the gap. For a uniform spread with equal capture the width falls from 78 to 72 mV between those biases, and the height grows somewhat faster than $e^{V/2\theta}$, as $e^{V/\eta\theta}$ with $\eta$ between about 1.65 and 1.83.

Q: My instrument reads gate voltage, not surface potential. Where is the peak on that axis?

A: We have to add the voltage across the oxide. Let $G$ be the gate voltage relative to the body, with the flatband voltage subtracted. Let $\kappa_s$ and $\kappa_{ox}$ be the relative permittivities and $t$ the oxide thickness. For now I neglect any change of trapped charge during the sweep.

With $x$ pointing into the silicon and $\psi(x)$ the local potential, Poisson's equation is

$$\psi''=-\frac{4\pi}{\kappa_s}\left(p_be^{-\psi/\theta}-n_be^{\psi/\theta}-N\right).$$

Multiply by $2\psi'$ and integrate from the neutral body, where $\psi=\psi'=0$, to the surface. With the surface field $F=-\psi'$,

$$F^2=\frac{8\pi}{\kappa_s}\left[N\psi+\theta p_b(e^{-\psi/\theta}-1)+\theta n_b(e^{\psi/\theta}-1)\right].$$

At the equal-density point the two exponential terms contribute $\theta m$ each, so the bracket is $N\psi^*+2\theta m-\theta(p_b+n_b)$. Now take $m\ll N$. This is stricter than $n_b\ll N$, because $n_b\approx m^2/N$. Then $m$ and $n_b$ can both be dropped beside $N$, and $p_b\approx N$. Hence

$$F^2\approx\frac{8\pi N}{\kappa_s}(\psi^*-\theta).$$

The $-\theta$ comes from the holes in the tail of the depletion layer. Continuity of the normal displacement gives an oxide voltage $\kappa_stF/\kappa_{ox}$, so

$$G^*=\psi^*+\frac{4\pi t}{\kappa_{ox}}\sqrt{\frac{\kappa_sN(\psi^*-\theta)}{2\pi}}.$$

The peak in $\psi$ is also the peak in $G$, because a more positive gate voltage gives a larger $\psi$ throughout depletion.

Here are the peaks for $\kappa_s=11.7$ and $\kappa_{ox}=3.9$, with equal capture at midgap. The third column comes from the numerical Poisson solution: the trap occupancy gives the rate, and the gate voltage is varied until the rate is largest. The surface potentials found in that search agree with $\phi_F-V/2$ to the four decimals shown.

| $V$ (V) | $\psi^*$ (V) | $G^*$ found (V) | $G^*$ formula (V) |
|---|---|---|---|
| 0.2 | 0.3167 | 0.4590 | 0.4590 |
| 0.3 | 0.2667 | 0.3962 | 0.3961 |
| 0.4 | 0.2167 | 0.3319 | 0.3319 |
| 0.5 | 0.1667 | 0.2657 | 0.2657 |

Halving the 0.25 nm mesh moved the 0.4 V gate peak by less than 0.001 mV. The four decimals test the algebra within the model; a real device is not known that well.

Q: The gate peak moves by more than half the bias step. Is that consistent?

A: Yes. A smaller $\psi^*$ also means less depletion charge and a smaller oxide voltage, and both changes lower $G^*$. Differentiating the square root gives

$$\frac{dG^*}{d\psi^*}=1+\frac{C_D}{C_{ox}},$$

$$C_D=\sqrt{\frac{\kappa_sN}{8\pi(\psi^*-\theta)}},\qquad C_{ox}=\frac{\kappa_{ox}}{4\pi t}.$$

These are the depletion and oxide capacitances per area. Since $d\psi^*/dV=-1/2$,

$$\frac{dG^*}{dV}=-\frac12\left(1+\frac{C_D}{C_{ox}}\right).$$

At 0.4 V bias $C_D/C_{ox}=0.302$, so the slope is $-1.302/2=-0.651$. The numerical peaks at 0.39 and 0.41 V give the same value to three decimals. While $m\ll N$, the slope steepens at larger bias because the depletion layer narrows and $C_D$ rises. This stops near 0.7 V in the example, where $m/N\approx0.08$: the full model gives about $-0.76$ there and flattens at higher bias, while the formula gives $-0.83$ and diverges as $\psi^*$ approaches $\theta$. In the table, successive steps of 0.1 V move the peak by about 63, 64 and 66 mV.

Q: A colleague measures gate voltage from the n+ terminal and sees the peak move up. Who is right?

A: Both of you can be. Under forward bias the n+ terminal is at $-V$ relative to the body, so the colleague's reading is larger than yours by $V$. With the same flatband constant subtracted, the peak reading goes from 0.659 V at 0.2 V bias to 0.766 V at 0.5 V bias. But in that reference the flatband condition itself moves from 0.2 to 0.5 V. The distance between them shrinks from 0.459 to 0.266 V, as in your data.

Q: If I keep raising the bias, does the peak cross flatband?

A: The simple law says so, at $V=2\phi_F=0.8334$ V. But there the low-injection expression gives

$$n_b=\frac{n_i^2}{N}e^{2\phi_F/\theta}=N,$$

which contradicts the assumption $n_b\ll N$. Neutrality of the body must then include the injected electrons: $p_b-n_b=N$, still with $p_bn_b=m^2$. These two conditions are met by

$$p_b=me^a,\qquad n_b=me^{-a},\qquad 2m\sinh a=N.$$

Equal surface densities require $p_s=p_be^{-\psi/\theta}=m$, so $\psi^*=\theta a$:

$$\psi^*=\theta\,\mathrm{arsinh}\frac{N}{2m}.$$

For $m\ll N$ the inverse hyperbolic sine becomes $\ln(N/m)$, which returns $\phi_F-V/2$. For $m\gg N$ it gives $\psi^*\approx\theta N/2m$, which is small and positive. With equal capture the peak approaches flatband without crossing it. At 0.9 V the numerical search and this formula both give 3.55 mV, whereas the simple law gives $-33.3$ mV.

If $c_n>c_p$, the offset $(\theta/2)\ln(c_p/c_n)$ is added to this expression as well, and the peak can cross flatband. All this still assumes flat quasi-Fermi levels, which a real device at 0.9 V may not have.

Q: How far should I trust these numbers for a real transistor?

A: The doping and oxide thickness are plausible for a silicon device with a fairly thick gate oxide, but they do not describe a particular one. One assumption that can move the peak noticeably is equal capture: a ratio of 10 shifts $\psi^*$ by 30 mV, in a direction set by which carrier is captured faster. The model also neglects the wave nature of the carriers, whose density is suppressed close to the oxide. As a rough estimate, suppose the balance is set one thermal length $1/\sqrt{2m_q\theta}$ inside the silicon, with a representative mass $m_q=0.26$ for both carriers. That length is 2.4 nm. The potential there is lower than at the surface by the field times the length, so $\psi^*$ must rise by about 23 mV at 0.2 V bias and 16 mV at 0.5 V. The change between these biases would make the shift slightly larger than $\Delta V/2$. Real masses are anisotropic, so this is a size and not a correction to apply.

Temperature matters too. At fixed bias, going from 300 to 358 K lowers $\psi^*$ by about 36 mV if the silicon gap is held at 1.12 eV, because the rise of $n_i$ outweighs the rise of $\theta$ in $\phi_F=\theta\ln(N/n_i)$. The real gap narrows on heating, which raises $n_i$ further and makes the drop about 45 mV. Incomplete ionization of boron in the neutral body lowers it by about 2 mV, and degeneracy matters at the level of 0.03 mV. The model also leaves out the narrowing of the gap by doping, for which common fits give roughly 3 to 14 meV at $10^{17}$ cm$^{-3}$. The oxide field at the 0.2 V peak is 0.285 MV/cm, far below the rough 10 MV/cm at which good oxide breaks down. Tunnelling should be negligible in a 5 nm film at such a field, but a much thinner oxide can add a leakage background.

Q: What about traps that charge up during the sweep?

A: They add an oxide voltage of at most $N_t/C_{ox}$ if each trap changes its charge by one unit. For $10^{10}$ traps per cm$^2$ that is 2.3 mV. The allowance is proportional to the trap density, so for $10^{12}$ cm$^{-2}$ it would be about 0.23 V. What matters for the bias shift is how much the trapped charge at the peak changes with bias. For midgap traps with equal capture the filled fraction there is always one half, so the offset is constant. For traps away from midgap, or with unequal capture, it can change, and on a heavily stressed interface this can distort the bias shift on the gate axis. The relation for $\psi^*$ is unaffected, but the conversion to $G^*$ is not.

Q: And the flat quasi-Fermi levels? My electrons have to travel in from the junctions.

A: They do, and the weakest point is the middle of the gate. Let $u$ be the electron density there relative to its value at the gate edges, $\Sigma$ the electron sheet density near the surface, $D$ the diffusion coefficient (no longer the denominator of the rate) and $g$ the electron loss per area. If $g$ is taken as constant, $D\Sigma u''=g$ along the gate. With $u=1$ at both ends of a gate of length $L$,

$$u(z)=1-\frac{g}{2D\Sigma}z(L-z),\qquad 1-u(L/2)=\frac{gL^2}{8D\Sigma}.$$

I used $L=1000$ nm, $D=10$ cm$^2$/s, $s=10$ cm/s and 0.5 V bias, and roughly estimated the loss into the body as $Dn_b/L$. The formula gives a 4.65% deficit at mid-gate. A numerical solution in which the loss falls with $u$ gives 4.48%, equivalent to a quasi-Fermi drop of 1.2 mV. Half of that, 0.6 mV, appears in the local $\psi^*$, by the same argument that produced $V/2$. With these inputs about 97% of the electron loss is the estimated diffusion into the body and only 3% is recombination at the interface, so the drop is known no better than that estimate. A longer gate makes it larger, and so does a larger bias: the same formula gives 0.2% at 0.2 V and about 24% at 0.6 V. Electrons lost into the body also add a background to the body current, which has to be subtracted before you read the height of the peak.

Across the depletion layer the hole level drops by less than $10^{-5}$ mV. The current lost under the gate causes about 0.03 mV in a 500 µm thick body. That excludes contacts and current injected elsewhere by the junctions. If such resistance takes a voltage $\Delta$ from your applied bias, the internal $V$ is smaller by $\Delta$, and $\psi^*$ is higher by $\Delta/2$ than you would expect from the terminal voltage.

Q: So what should I plot to check the explanation on my own device?

A: Plot the peak gate voltage, measured from the body, against internal junction bias at fixed temperature. As long as both surface densities at the peak are far below $N$, with one capture ratio and little change in trapped charge, the local slope should be close to $-\frac12(1+C_D/C_{ox})$. With unequal capture this condition is stricter than $m\ll N$, because one of the two densities is then larger than $m$. A constant capture offset moves $\psi^*$ and alters this slope only through $C_D$. The wave nature of the carriers alone can change the slope by a few per cent. A larger departure can come from a wrong doping or oxide thickness in $C_D/C_{ox}$, lost voltage, a mixture of capture ratios, trapped charge or the onset of high injection. The slope alone does not tell you which. The numerical output below lists the main values used here.

## Numbers as computed

```
Si/SiO2 gated diode, rough typical parameters
temperature 300 K, kT/e 25.85 mV
acceptors 1.0e+17, n_i 1.0e+10 cm^-3
oxide 5.0 nm, permittivities 11.7, 3.9
bulk Fermi potential 0.4167 V
bias | psi numeric, formula | gate numeric, formula (V)
0.2 | 0.3167, 0.3167 | 0.4590, 0.4590
0.3 | 0.2667, 0.2667 | 0.3962, 0.3961
0.4 | 0.2167, 0.2167 | 0.3319, 0.3319
0.5 | 0.1667, 0.1667 | 0.2657, 0.2657
psi at 0.4 V bias: 0.007963 hartree/e
surface density at 0.4 V peak 2.290e+13 cm^-3
gate shift, mesh 0.25 to 0.125 nm: -0.0001 mV
gate to n+ terminal, bias 0.2, 0.5: 0.6590, 0.7657 V
C_D/C_ox at 0.4 V bias: 0.3020
gate slope numeric, formula: -0.6509, -0.6510 V/V
fixed gate at old peak, bias 0.2 to 0.4 V:
  electrons x 2285.2, holes x 1.0022
c_n/c_p = 100, trap 0.15 eV above midgap, bias 0.4 V:
  psi numeric, formula: 0.1572, 0.1572 V
low-injection law reaches flatband at 0.8334 V
bias 0.9 V: psi 3.552, asinh 3.552, simple -33.315 mV
neglected effects (rough estimates; 0.5 V bias unless stated)
inputs: D 10 cm2/s, s 10 cm/s, gate 1000 nm
trap density 1.0e+10 cm^-2
peak surface current at 0.4 V: 18.34 uA/cm2
bulk injection n/N_A: 2.51e-06
lateral electron loss solved, estimate: 0.0448, 0.0465
lateral quasi-Fermi drop 1.184 mV
vertical hole quasi-Fermi drop 6.29e-06 mV
drop in 500 um body 3.35e-02 mV
gate shift if all traps charged 2.32 mV
psi shift for capture ratio 10: 29.76 mV
quantum thermal length 2.38 nm (mass 0.26)
quantum setback, bias 0.2, 0.5: 22.6, 15.7 mV
oxide field at 0.2 V bias 0.285 MV/cm
ionized acceptor fraction 0.934, psi shift -1.77 mV
degeneracy shift 0.030 mV
psi shift from 300 to 358 K: -35.9 mV
```
